# Resistance of a Metal Line with a Parabolically Dished Top: a program that tests the result

```python
"""Resistance of a metal line with a parabolically dished top surface.

Result under test, at fixed resistivity and length:
    R_dished / R_flat = 1 / (1 - 2 d / (3 h))
h: height at the side walls, d: dish depth at mid-width, w: line width.
The top is at height h at both side walls and at h - d at mid-width.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Geometry and rough material values for a thin molybdenum line
height, depth, width, length = 30.0, 3.0, 100.0, 1000.0
resistivity_uohm_cm = 10.0
mean_free_path = 11.0
temp_coefficient = 0.004          # 1/K, bulk metal
hot_step = 80.0                   # K above room temperature
current_density_MA_cm2 = 1.0      # in the flat line
oxide_thickness = 100.0
oxide_conductivity = 1.4          # W/(m K)
depth_amplitude = 1.0             # slow variation of depth along the line

# Derived formulas
mean_depth = 2 * depth / 3
area_flat = width * height
area_dished = width * (height - mean_depth)
ratio = 1 / (1 - 2 * depth / (3 * height))

# Symbolic test: parabola from three points, then its integral
x, a0, a1, a2 = sp.symbols("x a0 a1 a2", real=True)
ws, hs, ds = sp.symbols("w h d", positive=True)
parabola = a0 + a1 * x + a2 * x**2
coefficients = sp.solve(
    [parabola.subs(x, -ws / 2) - hs,
     parabola.subs(x, 0) - (hs - ds),
     parabola.subs(x, ws / 2) - hs], [a0, a1, a2], dict=True)[0]
area_symbolic = sp.integrate(parabola.subs(coefficients), (x, -ws / 2, ws / 2))
assert sp.simplify(area_symbolic - ws * (hs - 2 * ds / 3)) == 0
area_ratio_symbolic = sp.simplify(ws * hs / area_symbolic)
assert abs(float(area_ratio_symbolic.subs({hs: 30, ds: 3})) - ratio) < 1e-12


def network_resistance(dish):
    """Solve a 3D resistor network of unit resistivity between end contacts.

    Returns resistance and largest departure from a linear potential.
    """
    nx, ny, nz, piece = 40, 60, 5, 50.0
    dx, dy, dz = width / nx, height / ny, piece / nz
    xc = (np.arange(nx) + 0.5) * dx - width / 2
    yc = (np.arange(ny) + 0.5) * dy
    top = height - dish * (1 - (2 * xc / width) ** 2)
    inside = np.repeat((yc[None, :] < top[:, None])[:, :, None], nz, axis=2)
    number = np.full(inside.shape, -1)
    count = int(inside.sum())
    number[inside] = np.arange(count)
    rows, cols, values = [], [], []
    diagonal = np.zeros(count)
    links = (dy * dz / dx, dx * dz / dy, dx * dy / dz)
    for axis, g in enumerate(links):
        moved = np.moveaxis(number, axis, 0)
        first, second = moved[:-1].ravel(), moved[1:].ravel()
        keep = (first >= 0) & (second >= 0)
        first, second = first[keep], second[keep]
        rows += [first, second]
        cols += [second, first]
        values += [np.full(first.size, -g)] * 2
        np.add.at(diagonal, first, g)
        np.add.at(diagonal, second, g)
    contact = 2 * links[2]
    start = number[:, :, 0][inside[:, :, 0]]
    end = number[:, :, -1][inside[:, :, -1]]
    diagonal[start] += contact
    diagonal[end] += contact
    source = np.zeros(count)
    source[start] = contact           # contact potentials are 1 and 0
    rows.append(np.arange(count))
    cols.append(np.arange(count))
    values.append(diagonal)
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    potential = spsolve(matrix, source)
    current = contact * np.sum(1 - potential[start])
    layer = np.nonzero(inside)[2]
    linear = 1 - (layer + 0.5) / nz
    return 1 / current, np.max(np.abs(potential - linear))


network_flat, deviation_flat = network_resistance(0.0)
network_dished, deviation_dished = network_resistance(depth)
network_ratio = network_dished / network_flat
assert max(deviation_flat, deviation_dished) < 1e-9
# The curved top is a staircase of 0.5 nm cells, hence this tolerance
assert abs(network_ratio - ratio) < 4e-3


def diffuse_conductivity(w, h, dish, free_path, scale=2):
    """Conductivity over bulk value for fully diffuse walls.

    Averages 3 cos^2(theta) [1 - exp(-path/free_path)] over the
    cross-section and all directions; path ends at the first wall met.
    """
    gx, wx = np.polynomial.legendre.leggauss(24 * scale)
    gy, wy = np.polynomial.legendre.leggauss(16 * scale)
    gu, wu = np.polynomial.legendre.leggauss(20)
    n_angle = 180 * scale
    angle = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
    c, s = np.cos(angle)[None, None, :], np.sin(angle)[None, None, :]
    px = (gx * w / 2)[:, None, None]
    top = h - dish * (1 - (2 * px / w) ** 2)
    py = top * ((gy + 1) / 2)[None, :, None]
    weight = wx[:, None, None] * wy[None, :, None] * top
    weight = weight / weight.sum()
    side = (np.sign(c) * w / 2 - px) / c
    bottom = np.where(s < 0, -py / s, np.inf)
    curve = 4 * dish / w**2
    qa = curve * c**2
    qb = 2 * curve * px * c - s
    qc = top - py
    disc = qb**2 - 4 * qa * qc
    hits = (disc >= 0) & (qb < 0)
    denominator = np.where(hits, -qb + np.sqrt(np.maximum(disc, 0)), 1.0)
    roof = np.where(hits, 2 * qc / denominator, np.inf)
    distance = np.minimum(np.minimum(side, bottom), roof)
    total = 0.0
    for u, wt in zip((gu + 1) / 2, wu / 2):
        survive = np.exp(-distance / (free_path * np.sqrt(1 - u * u)))
        total += wt * 3 * u * u * np.sum(weight * (1 - survive)) / n_angle
    return total


# Very wide flat line against the Fuchs-Sondheimer film integral
kappa = height / mean_free_path
film_integral = quad(lambda t: (t**-3 - t**-5) * (1 - np.exp(-kappa * t)),
                     1, np.inf)[0]
film_reference = 1 - 1.5 / kappa * film_integral
film_paths = diffuse_conductivity(1e5, height, 0.0, mean_free_path)
assert abs(film_paths - film_reference) < 2e-3


def surface_factor(free_path, scale=2):
    """Resistivity of the dished line over that of the flat line."""
    return (diffuse_conductivity(width, height, 0.0, free_path, scale)
            / diffuse_conductivity(width, height, depth, free_path, scale))


surface_room = surface_factor(mean_free_path)
assert abs(surface_room - surface_factor(mean_free_path, 1)) < 1e-3
hot_path = mean_free_path / (1 + temp_coefficient * hot_step)
surface_hot = surface_factor(hot_path)
assert surface_room > surface_hot > 1

# Slow sinusoidal variation of the dish depth along the line
epsilon = (2 * depth_amplitude / 3) / (height - mean_depth)
phase = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
local_height = height - 2 * (depth + depth_amplitude * np.sin(phase)) / 3
variation = np.mean(1 / local_height) * (height - mean_depth) - 1
assert abs(variation - epsilon**2 / 2) < 1e-6

# Other dish shapes with the same central depth
cosine_mean = quad(lambda q: depth * np.cos(np.pi * q), -0.5, 0.5)[0]
groove_mean = 2 * quad(lambda q: depth * (1 - 2 * q), 0, 0.5)[0]


def rise_percent(removed):
    return 100 * (height / (height - removed) - 1)


# Resistances in ohm and self-heating at the same current
rho_si = resistivity_uohm_cm * 1e-8
r_flat = rho_si * length * 1e-9 / (area_flat * 1e-18)
r_dished = rho_si * length * 1e-9 / (area_dished * 1e-18)
current = current_density_MA_cm2 * 1e10 * area_flat * 1e-18
heat_per_length = current**2 * r_dished / (length * 1e-9)
heating = heat_per_length * oxide_thickness / (oxide_conductivity * width)

print(f"Height at side walls: {height:.1f} nm")
print(f"Dish depth at mid-width: {depth:.1f} nm")
print(f"Line width: {width:.1f} nm")
print(f"Line length: {length:.1f} nm")
print(f"Line resistivity (rough): {resistivity_uohm_cm:.1f} uohm cm")
print(f"Mean dish depth: {mean_depth:.3f} nm")
print(f"Mean height after dishing: {height - mean_depth:.3f} nm")
print(f"Flat cross-section: {area_flat:.1f} nm^2")
print(f"Dished cross-section: {area_dished:.1f} nm^2")
print(f"Flat resistance: {r_flat:.2f} ohm")
print(f"Dished resistance: {r_dished:.2f} ohm")
print(f"Resistance ratio, formula: {ratio:.5f} (no unit)")
print(f"Resistance ratio, 3D network: {network_ratio:.5f} (no unit)")
print(f"Resistance rise: {100 * (ratio - 1):.2f} %")
print(f"First-order rise: {100 * mean_depth / height:.2f} %")
print(f"Rise if full depth removed everywhere: {rise_percent(depth):.2f} %")
print(f"Rise for V-shaped groove: {rise_percent(groove_mean):.2f} %")
print(f"Rise for half-cosine dish: {rise_percent(cosine_mean):.2f} %")
print(f"Bulk mean free path (rough): {mean_free_path:.1f} nm")
print(f"Film conductivity/bulk, path average: {film_paths:.4f} (no unit)")
print(f"Film conductivity/bulk, film integral: {film_reference:.4f} (no unit)")
print(f"Resistivity excess over flat line, diffuse walls: {100*(surface_room-1):.2f} %")
print(f"Total rise with diffuse walls: {100*(ratio*surface_room-1):.2f} %")
print(f"Bulk temperature coefficient (rough): {temp_coefficient:.3f} 1/K")
print(f"Hot case above room temperature: {hot_step:.0f} K")
print(f"Mean free path when hot: {hot_path:.2f} nm")
print(f"Resistivity excess over flat line when hot: {100*(surface_hot-1):.2f} %")
print(f"Total rise when hot: {100*(ratio*surface_hot-1):.2f} %")
print(f"Depth variation amplitude along line: {depth_amplitude:.1f} nm")
print(f"Extra resistance from that variation: {100 * variation:.3f} %")
print(f"Current density in flat line: {current_density_MA_cm2:.1f} MA/cm^2")
print(f"Current: {current * 1e6:.1f} uA")
print(f"Oxide thickness below line: {oxide_thickness:.0f} nm")
print(f"Oxide heat conductivity (rough): {oxide_conductivity:.1f} W/(m K)")
print(f"Self-heating without sideways spreading (upper estimate): {heating:.4f} K")
print(f"Resistance change at bulk coefficient (upper estimate): {100*temp_coefficient*heating:.4f} %")
print("all good")
```

Printed output:

```
Height at side walls: 30.0 nm
Dish depth at mid-width: 3.0 nm
Line width: 100.0 nm
Line length: 1000.0 nm
Line resistivity (rough): 10.0 uohm cm
Mean dish depth: 2.000 nm
Mean height after dishing: 28.000 nm
Flat cross-section: 3000.0 nm^2
Dished cross-section: 2800.0 nm^2
Flat resistance: 33.33 ohm
Dished resistance: 35.71 ohm
Resistance ratio, formula: 1.07143 (no unit)
Resistance ratio, 3D network: 1.07143 (no unit)
Resistance rise: 7.14 %
First-order rise: 6.67 %
Rise if full depth removed everywhere: 11.11 %
Rise for V-shaped groove: 5.26 %
Rise for half-cosine dish: 6.80 %
Bulk mean free path (rough): 11.0 nm
Film conductivity/bulk, path average: 0.8643 (no unit)
Film conductivity/bulk, film integral: 0.8643 (no unit)
Resistivity excess over flat line, diffuse walls: 1.30 %
Total rise with diffuse walls: 8.53 %
Bulk temperature coefficient (rough): 0.004 1/K
Hot case above room temperature: 80 K
Mean free path when hot: 8.33 nm
Resistivity excess over flat line when hot: 1.00 %
Total rise when hot: 8.22 %
Depth variation amplitude along line: 1.0 nm
Extra resistance from that variation: 0.028 %
Current density in flat line: 1.0 MA/cm^2
Current: 30.0 uA
Oxide thickness below line: 100 nm
Oxide heat conductivity (rough): 1.4 W/(m K)
Self-heating without sideways spreading (upper estimate): 0.0230 K
Resistance change at bulk coefficient (upper estimate): 0.0092 %
all good
```
